# Why light-mass III-V transistors can starve at the source

**Question.** When the gate of a ballistic III-V transistor asks for more current, the source may be unable to deliver it. Which supply runs out, and is the light electron mass to blame?

**Answer.**

## The mechanism

Consider a thin film with one occupied subband. Its source extension is doped and neutral, with sheet density $N_s$. A gated channel follows, whose potential energy has a maximum, the barrier top $U_b$. Let $E_s$ be the bottom of the subband in the source, called the floor below, and $\mu$ the source Fermi level. The channel is ballistic, and the drain bias is large enough that no appreciable current returns from the drain.

Electrons crossing the barrier top then all come from the source and all move forward. The gate controls how many there are by moving $U_b$. The source, however, can send only electrons that already move forward. In local equilibrium its forward and backward states are equally filled, so the forward half holds $N_s/2$.

As long as the barrier top lies above the source floor, it turns back the slower forward electrons, and lowering it releases more of them. When it reaches the floor, every forward electron already leaves. Lowering the channel band further accelerates the electrons but adds none. This is source starvation: the gate no longer controls the highest point of the band.

## Counting the forward states

Let $\varepsilon$ be the Fermi level measured from the local floor, $m$ the isotropic, parabolic mass and $g$ the number of equivalent valleys. With two spins, the forward half-plane of momenta holds

$$N_+=\frac{2g}{4\pi^2}\int_{-\pi/2}^{\pi/2}d\theta\int_0^\infty k\,f\,dk=\frac{g}{2\pi}\int_0^\infty k\,f\,dk .$$

Since $E=\hbar^2k^2/2m$, we have $k\,dk=m\,dE/\hbar^2$. The integral of the Fermi function over energy is $kT\ln(1+e^{\varepsilon/kT})$, where $kT$ is the thermal energy. Therefore

$$N_+(\varepsilon)=\frac{gm\,kT}{2\pi\hbar^2}\ln\!\left(1+e^{\varepsilon/kT}\right).$$

This holds in the source with $\varepsilon_s=\mu-E_s$. It also holds at the barrier top with $\varepsilon_b=\mu-U_b$, provided $U_b\ge E_s$. The reason is that a ballistic electron keeps its total energy and transverse momentum, and its state keeps the occupation it had in the source. Every forward state at the barrier top can then be traced back to a forward state in the source.

The flux, in electrons per unit width and time, weights each state with its forward velocity $v\cos\theta$, where $v=\hbar^{-1}dE/dk$. The angular integral of $\cos\theta$ over the forward half is 2, so

$$\Phi_+=\frac{2g}{4\pi^2}\cdot 2\int k\,v\,f\,dk=\frac{g}{\pi^2\hbar}\int_0^\infty k(E)\,f(E)\,dE .$$

At zero temperature the states are filled up to a wave number $K$. Using $dE=\hbar^2k\,dk/m$,

$$\Phi_+=\frac{g\hbar K^3}{3\pi^2m},\qquad N_+=\frac{gK^2}{4\pi},\qquad \frac{\Phi_+}{N_+}=\frac{4\hbar K}{3\pi m},\qquad K=\sqrt{\frac{4\pi N_+}{g}} .$$

A light mass thus gives a high speed at given density. It does so for the demanded electrons and for the supplied electrons alike.

## Demand against supply

Neutrality of the source in equilibrium requires $2N_+(\varepsilon_s)=N_s$. The forward supply is

$$N_{\rm sup}=N_s/2,\qquad \Phi_{\rm sup}=\Phi_+(\varepsilon_s).$$

For the demand, let $C$ be the insulator capacitance per area and assume that only the gate moves the barrier. Measure the gate overdrive $V$ from the point where an empty barrier top would lie at $\mu$. An empty channel follows the gate fully. A forward density $N_{\rm ch}$ adds a voltage $qN_{\rm ch}/C$ across the insulator, which leaves

$$qV=\varepsilon_b+\frac{q^2N_{\rm ch}}{C},\qquad N_{\rm ch}=N_+(\varepsilon_b).$$

Because $N_+$ grows steadily with $\varepsilon$, the condition $U_b>E_s$, which is $\varepsilon_b<\varepsilon_s$, is the same as

$$N_{\rm ch}<\frac{N_s}{2}.$$

No mass appears in this condition, at any temperature. In the cold limit $\Phi_+\propto N_+^{3/2}/m$, so the ratio of demanded to supplied current is $(2N_{\rm ch}/N_s)^{3/2}$, again without the mass. For a dilute gas, $f\approx e^{(\varepsilon-E)/kT}$ gives $\Phi_+/N_+=\sqrt{2kT/\pi m}$. This speed is common to both sides, and the ratio becomes $2N_{\rm ch}/N_s$.

The mass returns through the voltage at which starvation begins. When cold, $N_+=gm\varepsilon/2\pi\hbar^2$. Setting $N_{\rm ch}=N_s/2$ gives $\varepsilon_b=\pi\hbar^2N_s/gm$, and hence

$$qV^*=\frac{q^2N_s}{2C}+\frac{\pi\hbar^2N_s}{gm}.$$

At fixed $N_s$ and $C$, a lighter mass raises $V^*$. Its few states per unit energy make the channel harder to fill, so the gate demands less charge. In this comparison light mass delays starvation.

## A worked case

Take a 5 nm film at 300 K with $m=0.06$ electron masses, $g=1$, active doping of $10^{19}$ cm$^{-3}$, an insulator equivalent to 1 nm of silicon dioxide, an overdrive of 0.40 V and a drain bias of 0.5 V. These are rough values for an InGaAs-like device. The source holds

$$N_s=10^{19}\ {\rm cm^{-3}}\times5\times10^{-7}\ {\rm cm}=5\times10^{12}\ {\rm cm^{-2}},$$

so its forward supply is $2.5\times10^{12}$ cm$^{-2}$, with $\varepsilon_s=0.1995$ eV.

Solving the gate equation numerically gives $N_{\rm ch}=3.17\times10^{12}$ cm$^{-2}$ and $\varepsilon_b=0.253$ eV. The insulator takes the remaining 0.147 V. Demand exceeds supply by a factor 1.27, and the barrier top would have to lie 0.053 eV below the source floor. The corresponding currents are

$$J_{\rm demand}=2.66\ {\rm mA/\mu m},\qquad J_{\rm supply}=1.88\ {\rm mA/\mu m}.$$

Their ratio is 1.42, close to the cold-limit value $1.27^{3/2}=1.43$. At onset the insulator voltage is $0.147\times2.5/3.17=0.116$ V, so $V^*=0.116+0.1995\approx0.32$ V.

The saturation also appears in a wave calculation. The Schrödinger equation was solved numerically for a smooth 50 nm barrier, with the source held in equilibrium. Moving the channel band from 0.05 to 0.10 eV below the source floor changed the flux by less than 0.1 % for edges of the form $\tanh(x/w)$ with $w=5$ nm. Had the barrier formula continued to apply, the flux would have grown by 31 %.

## Separating mass from doping

Now hold the overdrive, insulator and film thickness fixed, and exchange mass and source density separately. "Light" is the mass above; "heavy" is 0.19 electron masses with two valleys, as in a silicon-like film. "Low" and "high" are source dopings of $10^{19}$ and $10^{20}$ cm$^{-3}$.

| Mass, source density | $2N_{\rm ch}/N_s$ | $V^*$ (V) |
|---|---:|---:|
| light, low | 1.27 | 0.32 |
| light, high | 0.13 | 3.2 |
| heavy, low | 2.72 | 0.14 |
| heavy, high | 0.27 | 1.5 |

Both low-density sources starve, and the heavy-mass one starves more severely. Both high-density sources suffice. In this model the III-V device starves because its source holds few active electrons. The onset voltages in the high-density rows merely show a large margin: they assume one parabolic subband at fillings where further subbands would be occupied.

## What light mass does cost

The equilibrium supply is not the last word. If forward electrons leave and do not return, the backward states empty and the source loses charge. The uncovered donors then pull its floor down until neutrality is restored.

Suppose that an ideal reservoir keeps all forward states of the film filled up to $\mu$, even as the floor falls. Backward states contain only electrons reflected by the barrier. The forward electrons alone cannot exceed the total, and those at the barrier top cannot exceed the forward electrons in the source:

$$N_{\rm ch}\le N_+(\mu-E_s)\le N_s .$$

The ceiling $N_{\rm ch}=N_s$ is reached when the barrier vanishes and one forward stream carries all the charge. To find the cost, define $a=\pi\hbar^2N_s/(gm\,kT)$. In equilibrium, $2N_+=N_s$ gives $\varepsilon_s=kT\ln(e^a-1)$. For the single stream, $N_+=N_s$ gives $\varepsilon'=kT\ln(e^{2a}-1)$. Since $e^{2a}-1=(e^a-1)(e^a+1)$, the floor must fall by

$$\Delta=\varepsilon'-\varepsilon_s=kT\ln(1+e^a)\;\longrightarrow\;\frac{\pi\hbar^2N_s}{gm}\quad\text{when cold}.$$

Here the scarcity of states in a light band matters. The full shift is 0.20 eV in the example. Meeting the demand at 0.40 V needs a smaller shift of 0.084 eV, found by solving the neutrality condition with reflected electrons included. For the heavy band at the same $N_s$, the cold formula gives a full shift smaller by a factor $0.38/0.06\approx6.3$, the ratio of the two values of $gm$. At 300 K the heavy band is not degenerate at this density: its shift is 0.038 eV, and the factor is 5.2.

Doubling the forward density raises the cold flux ceiling by a factor $2^{3/2}\approx2.8$. The reservoir must be able to fill the newly lowered states, though. One identical to the source film, and itself in equilibrium, cannot do so ballistically: its own floor stays at $\mu-\varepsilon_s$, and it sends no more than $\Phi_+(\varepsilon_s)$. When all electrons enter from this reservoir, scattering in the extension cannot lift the limit either: it may fill low states, but it cannot raise the steady current above the current that enters. A deeper Fermi sea behind the extension is needed.

## Refilling by scattering

A second cost can arise when the contact lies on top of the extension. Take the limiting case in which no electron enters with forward motion; a contact that also injects forward-moving electrons leaves less for scattering to refill. Let the extension have length $L$, no accelerating field and no reflecting rear wall, and let scattering be elastic and isotropic with mean time $\tau$. Each electron that leaves forward must have had a last scattering event inside the extension. There are $N_sL/\tau$ events per unit width and time when all final states are free, and half of them point forward. Occupied final states can only reduce this number. Therefore

$$\Phi\le\frac{N_sL}{2\tau},\qquad L\ge\frac{2\tau\Phi}{N_s}.$$

For short-range scatterers of fixed strength and number in a one-valley film, the scattering rate is proportional to the density of final states, so $\tau\propto1/m$. At fixed $N_s$ and $N_{\rm ch}$, the cold flux also varies as $1/m$. The minimum length then varies as $1/m^2$: halving the mass quadruples it.

With a rough source mobility of 1000 cm$^2$/Vs, $\tau=(\text{mobility})\,m/q=34$ fs. The mean forward speed in the source is $4.7\times10^7$ cm/s, so at the supplied current $\Phi/N_s$ is half of that and

$$L\ge 34\ {\rm fs}\times4.7\times10^5\ {\rm m/s}\approx16\ {\rm nm}.$$

The demanded current would need at least 23 nm. For the heavy, highly doped source at the same overdrive, a rough mobility of 100 cm$^2$/Vs gives $\tau=11$ fs and a lower bound of 0.55 nm. That contrast combines mass, mobility and doping; it does not isolate the mass. The estimate also treats the mobility time as an isotropic scattering time, which is crude for charged donors that deflect mainly through small angles.

## How far this describes a real device

The chosen doping is modest: InGaAs sources grown with their dopants can reach several times $10^{19}$ cm$^{-3}$. At $5\times10^{19}$ cm$^{-3}$ and the same thickness, the forward supply would be $12.5\times10^{12}$ cm$^{-2}$, well above the demand here. This count includes all valleys. With the rough band data of the next paragraph, the source Fermi level would lie only about 0.32 eV above the floor, against about 0.23 eV demanded. About $5\times10^{12}$ cm$^{-2}$ of the forward electrons would be in the light subband and the rest in the slow satellite valleys. More active doping or a thicker source therefore helps under these conditions, if contact and scattering can also keep the forward states filled.

The parabolic band is a sizeable simplification. Replacing $E$ by $E(1+\alpha E)$ in the dispersion, with $\alpha=0.8$ eV$^{-1}$, and adding four satellite valleys 0.31 eV above the subband raises the demand to $3.7\times10^{12}$ cm$^{-2}$, of which 8 to 9 % sits in the satellites. The demanded and supplied currents become 2.5 and 1.6 mA/µm. These band data are rough, but the source remains starved.

The gate equation also treats the channel charge as if it lay directly against the insulator. Under a single gate, the depth of the electrons in a 5 nm film acts like roughly another half nanometre of oxide. In the parabolic model the demand then falls to about $2.6\times10^{12}$ cm$^{-2}$, only slightly above the supply, and $V^*$ rises to about 0.38 V. The worked case is therefore close to the onset, not far beyond it, unless the stated 1 nm already includes this depth.

Series resistance also shifts the onset. A rough 50 Ω·µm on the source side drops 0.094 V at the supplied current. The externally applied overdrive at onset becomes about 0.41 V in the parabolic model, or about 0.47 V when the depth of the charge under a single gate is included. An external 0.40 V then lies too close to the onset for these rough inputs to decide whether the source starves.

Local equilibrium at the foot of the barrier is also an assumption, and it can fail in either direction. A deep reservoir can raise the current ceiling by up to the cold-limit factor 2.8, while a short top-contacted extension can hold the current below the equilibrium supply. At onset, local equilibrium at the foot cannot hold exactly, since no electron returns from the barrier to fill the backward states there. The comparison $N_{\rm ch}<N_s/2$ is therefore strict only when the electrons arrive ballistically from a region behind the foot that has the same band and sheet density and stays in equilibrium.

A film that carries the current by drift has more than half of its electrons moving forward. If its equilibrium distribution is simply shifted in momentum until it carries the supplied current of the worked case, the forward density is about $3.2\times10^{12}$ cm$^{-2}$, as much as the demand. For such a source, $N_s/2$ gives an estimate of the onset, not a sharp limit.
